Dear colleague,

The long-range exchange of a vibrational quantum,
\begin{equation}
\mathrm{N_2}(1)+\mathrm{CO}(0)\to \mathrm{N_2}(0)+\mathrm{CO}(1),
\end{equation}
has a rate coefficient that falls as $T^{-1/2}$ at resonance, but a large energy defect suppresses it and reverses the temperature trend. Below I derive the resonance law for a general multipole coupling, and then both statements for this pair, so that you can see which premise carries which step.

\section*{Premises}

I use SI units. The vector $\mathbf R$ points from the centre of N$_2$ to the centre of CO, and $\Delta E>0$ is the vibrational energy released, with $\omega=\Delta E/\hbar$.

\begin{enumerate}
\item The centres pass on a straight line at constant relative speed $u$ with impact parameter $b$. I count passes with $b\ge d$, where $d$ is a contact distance. Closer passes belong to short-range forces and are left out.
\item The exchange probability is small, so first-order time-dependent perturbation theory applies.
\item The coupling is electrostatic, and I keep its lowest multipole term that can exchange the quantum.
\item The molecules are randomly oriented, and rotational energy changes are left out of $\omega$.
\end{enumerate}

Premise 4 gives every rotational final state the same phase factor. Completeness then turns the sum over these states into an expectation value over the initial orientations. The average over the magnetic substates of a rotational level makes those orientations uniform, because $\sum_m|Y_{jm}|^2$ does not depend on direction. We may therefore calculate the amplitude for fixed molecular axes and average its squared modulus over all axes.

\section*{Scaling for any multipole coupling}

Write the transition matrix element as $V=C\,A/R^n$. Here $C$ is a constant, and the dimensionless factor $A$ depends on the molecular axes and on the direction of $\mathbf R$. The amplitude is
\begin{equation}
a=-\frac{i}{\hbar}\int_{-\infty}^{\infty}V(t)\,e^{-i\omega t}\,dt .
\end{equation}
On the straight path $R^2=b^2+u^2t^2$. With $t=bs/u$, the distance becomes $R=b\sqrt{1+s^2}$, while the direction of $\mathbf R$ depends on $s$ alone. Hence
\begin{equation}
a=-\frac{iC}{\hbar u b^{n-1}}\int_{-\infty}^{\infty}
\frac{A(s)\,e^{-ixs}}{(1+s^2)^{n/2}}\,ds,\qquad x=\frac{\omega b}{u}.
\end{equation}
The orientation-averaged probability is therefore
\begin{equation}
P(b,u)=\left(\frac{C}{\hbar u b^{n-1}}\right)^2\Lambda_n(x),
\label{eq:scaling}
\end{equation}
where $\Lambda_n(x)$ is the average of the squared modulus of the integral. At resonance $x=0$, and $\Lambda_n(0)$ is a pure number. This gives the inverse-square dependence on speed, whatever the angular form of the coupling, provided that $\Lambda_n(0)$ is not zero.

For $n>2$, the resonant cross section follows by integration over impact parameters:
\begin{equation}
\sigma_0(u)=\int_d^\infty 2\pi b\,P(b,u)\,db=\frac{\pi d^2}{n-2}\,P(d,u)\propto u^{-2}.
\end{equation}
The rate coefficient is the thermal average of $u\sigma_0$. It varies as $\langle u^{-1}\rangle$, and thus as $T^{-1/2}$. Division by the gas-kinetic rate coefficient, which grows as $T^{1/2}$, gives a probability per collision that falls as $1/T$.

\section*{The coupling between N$_2$ and CO}

Inversion maps N$_2$ onto itself at every bond length, but reverses a dipole. Its stretching vibration therefore has no transition dipole. The molecule is neutral, so the lowest multipole left to it is the quadrupole. CO can contribute a transition dipole.

Let $\mu$ be the transition dipole of CO along its axis $\hat{\mathbf m}$. Let $\Theta$ be the transition quadrupole of N$_2$ along its axis $\hat{\mathbf n}$, in the convention $\Theta=\frac12\sum q(3z^2-r^2)$. The potential of this quadrupole is $\Theta(3\cos^2\theta-1)/(8\pi\varepsilon_0R^3)$, where $\theta$ is the angle between $\hat{\mathbf n}$ and $\mathbf R$. This equals $\Theta(\hat{\mathbf n}\cdot\nabla)^2R^{-1}/(8\pi\varepsilon_0)$. A dipole in a potential $\phi$ has energy $\boldsymbol\mu\cdot\nabla\phi$, so
\begin{equation}
V=\frac C2(\hat{\mathbf m}\cdot\nabla)(\hat{\mathbf n}\cdot\nabla)^2\frac1R,
\qquad C=\frac{\mu\Theta}{4\pi\varepsilon_0}.
\label{eq:V}
\end{equation}
Three derivatives of $1/R$ give an angular factor times $R^{-4}$. Our case is $n=4$.

\section*{The time integral}

It is convenient to integrate before differentiating. Let the path run along $z$, let $\rho$ be the distance from the $z$ axis, and put $q=\omega/u$. For $\omega>0$,
\begin{equation}
I(\rho,z)=\int_{-\infty}^{\infty}\frac{e^{-i\omega t}\,dt}{\sqrt{\rho^2+(z+ut)^2}}
=\frac2u\,e^{iqz}K_0(q\rho).
\end{equation}
The last step shifts the integration variable to $z+ut$ and uses
\begin{equation}
K_0(x)=\int_0^\infty\frac{\cos(xs)}{\sqrt{1+s^2}}\,ds ,
\end{equation}
the modified Bessel function of the second kind. The integrals of the differentiated integrand converge uniformly near $\rho=b>0$, so the derivatives may be taken outside. The amplitude becomes
\begin{equation}
a=-\frac{iC}{2\hbar}\,m_i n_j n_k\,I_{ijk},\qquad I_{ijk}=\partial_i\partial_j\partial_k I,
\end{equation}
evaluated at $\rho=b$, $z=0$, with repeated indices summed.

\section*{The average over orientations}

For independent, uniformly distributed axes, isotropy gives
\begin{equation}
\langle m_im_l\rangle=\tfrac13\delta_{il},\qquad
\langle n_jn_kn_pn_r\rangle=\tfrac1{15}
(\delta_{jk}\delta_{pr}+\delta_{jp}\delta_{kr}+\delta_{jr}\delta_{kp}).
\end{equation}
The first term of the second average contracts two derivatives into a Laplacian. It drops out because $\nabla^2I=0$: the $z$ part contributes $-q^2I$, and the transverse part contributes $+q^2I$. The other two terms are equal, so
\begin{equation}
P=\frac{C^2}{4\hbar^2}\cdot\frac13\cdot\frac2{15}\,S
=\frac{C^2}{90\hbar^2}\,S,\qquad S=\sum_{ijk}|I_{ijk}|^2 .
\end{equation}

To find $S$, replace $\partial_x,\partial_y$ by $D_\pm=\partial_x\pm i\partial_y$. For any function $f$,
\begin{equation}
|\partial_xf|^2+|\partial_yf|^2=\tfrac12\left(|D_+f|^2+|D_-f|^2\right).
\end{equation}
The Bessel recurrences $K_m'\mp(m/x)K_m=-K_{m\pm1}$ give
\begin{equation}
D_\pm\left[K_m(q\rho)e^{im\varphi}\right]=-q\,K_{m\pm1}(q\rho)\,e^{i(m\pm1)\varphi}.
\end{equation}
Each $D_\pm$ thus raises or lowers $m$ by one, with weight $\frac12$ in the sum of squares. Each $\partial_z$ leaves $m$ alone, with weight 1. All three bring a factor of modulus $q$. The weight of order $m$ after three derivatives is the coefficient of $\tau^m$ in
\begin{equation}
\left(1+\frac{\tau}{2}+\frac1{2\tau}\right)^3
=\frac18\left(\tau^{1/2}+\tau^{-1/2}\right)^6 .
\end{equation}
For $m=0,\pm1,\pm2,\pm3$ these coefficients are $\frac{20}8,\frac{15}8,\frac68,\frac18$. Since $K_{-m}=K_m$ and $|2/u|^2=4/u^2$,
\begin{equation}
S=\frac{q^6}{u^2}\left[10K_0^2+15K_1^2+6K_2^2+K_3^2\right]_{x=qb}.
\end{equation}
As $x\to0$, $K_3\to8/x^3$ and the other terms, multiplied by $x^6$, vanish. The bracket times $x^6$ tends to 64. We obtain
\begin{equation}
P(b,u)=\frac{32}{45}\left(\frac{C}{\hbar u b^3}\right)^2g(x),
\label{eq:P}
\end{equation}
\begin{equation}
g(x)=\frac{x^6}{64}\left[10K_0^2+15K_1^2+6K_2^2+K_3^2\right],\qquad g(0)=1.
\end{equation}
This is equation~(\ref{eq:scaling}) with $\Lambda_4=\frac{32}{45}g$.

\section*{Cross section and cut-off}

Put $X=\omega d/u$ and integrate $2\pi bP$ from $d$ to infinity:
\begin{equation}
\sigma(u)=\frac{16\pi}{45}\,\frac{C^2}{\hbar^2u^2d^4}\,h(X),\qquad
h(X)=4\int_1^\infty\frac{g(Xy)}{y^5}\,dy .
\end{equation}
The integral can be done. Substitution of $x=Xy$ leaves integrals of $xK_m^2$, and the recurrences show that
\begin{equation}
\frac{d}{dx}\left[\frac{x^2}{2}\left(K_m^2-K_{m-1}K_{m+1}\right)\right]=xK_m^2 .
\end{equation}
The reason is that $x^2K_{m-1}K_{m+1}$ is the product of $x^{1-m}K_{m-1}$ and $x^{m+1}K_{m+1}$. Their derivatives are $-x^{1-m}K_m$ and $-x^{m+1}K_m$, so the derivative of the product is $-x^2K_m(K_{m-1}+K_{m+1})=2x^2K_mK_m'$. This cancels the corresponding term in the derivative of $x^2K_m^2$. Therefore
\begin{align}
h(X)=\frac{X^6}{32}\big[&10(K_1^2-K_0^2)+15(K_0K_2-K_1^2)\nonumber\\
&+6(K_1K_3-K_2^2)+(K_2K_4-K_3^2)\big]_{x=X}.
\end{align}

For small $X$, $h\to1$. For large $X$, every $K_m$ approaches $\sqrt{\pi/(2x)}\,e^{-x}$. The weights in $g$ add up to 32, so $g\to\frac\pi4x^5e^{-2x}$ and
\begin{equation}
h(X)\to\frac{\pi}{2}X^4e^{-2X}.
\end{equation}
The energy scale of the cut-off is thus $\hbar u/d$: a defect $\Delta E$ enters as $X=\Delta E/(\hbar u/d)$. The power in front of the exponential delays the fall, and $h$ passes through one half at $X=3.03$. In words, a pass of duration about $d/u$ supplies little force at frequencies far above $u/d$.

\section*{Thermal average}

Let $m$ now denote the reduced mass. For a Maxwell distribution of relative speeds, $\langle u^{-1}\rangle=\sqrt{2m/(\pi k_BT)}$. At resonance,
\begin{equation}
k_0=\frac{16\pi}{45}\,\frac{C^2}{\hbar^2d^4}\sqrt{\frac{2m}{\pi k_BT}} .
\label{eq:k0}
\end{equation}
I define the probability per collision with the gas-kinetic rate coefficient $k_c=\pi d^2\sqrt{8k_BT/(\pi m)}$. Then
\begin{equation}
\frac{k_0}{k_c}=\frac{8}{45}\,\frac{m\,C^2}{\hbar^2d^6\,k_BT}.
\label{eq:pc}
\end{equation}
These are the promised $T^{-1/2}$ and $1/T$ laws.

With a defect, measure speed in units of $v_T=\sqrt{2k_BT/m}$, so that $u=v_Ts$. The weight $u^2e^{-mu^2/(2k_BT)}$, multiplied by $u\cdot u^{-2}$, becomes $2s\,e^{-s^2}$ after normalisation. Thus
\begin{equation}
k=k_0\,\Phi(X_T),\qquad
\Phi(X_T)=\int_0^\infty2s\,e^{-s^2}\,h\!\left(\frac{X_T}{s}\right)ds,\qquad
X_T=\frac{\omega d}{v_T}.
\label{eq:phi}
\end{equation}
When $X_T\to0$, $\Phi\to1$ and the resonance laws return. When $X_T$ is large, the integrand contains $\exp(-s^2-2X_T/s)$. Its exponent is stationary where $2s=2X_T/s^2$, that is, at $s_*=X_T^{1/3}$. By Laplace's method, the leading behaviour is
\begin{equation}
\ln\Phi\simeq-3X_T^{2/3}=-3\left(\frac{m\omega^2d^2}{2k_BT}\right)^{1/3}.
\end{equation}
Fast collisions now carry the exchange. Heating supplies more of them, so the rate coefficient rises with temperature instead of falling.

The constant-speed premise has one consequence to remember. Equation~(\ref{eq:P}) gives the reverse process the same probability, since the sign of the defect affects the phase of $a$ but not the averaged squared modulus. Detailed balance instead requires the exothermic rate coefficient to exceed the reverse one by the factor $e^{\Delta E/k_BT}$.

\section*{Numerical illustration}

Take a defect of 187~cm$^{-1}$ at 300~K, with masses of 28.01~amu for N$_2$ and 28.01~amu for CO. I assume a contact distance of 3.7~\AA, a transition dipole of 0.1~D and a transition quadrupole of 0.1~D\,\AA. These three assumed parameters make the results those of a model pair.

The thermal speed is $v_T=597$~m/s, and the cut-off scale $\hbar v_T/d$ corresponds to 8.56~cm$^{-1}$. The defect is larger by the factor $X_T=21.8$, so the exchange lies far into the cut-off.

If the defect were zero, equation~(\ref{eq:pc}) would give 350 exchanges per million collisions, and equation~(\ref{eq:k0}) a rate coefficient of 1.01 × 10⁻¹³~cm$^3$/s. First-order theory keeps $P(d,u)$ below one for speeds above 15.8~m/s. Slower collisions contribute a fraction $1-e^{-(u_1/v_T)^2}$ of $k_0$, where $u_1$ is that speed. This is 0.070 percent.

With the actual defect, equation~(\ref{eq:phi}) multiplies both results by $\Phi$, which is 2.77 parts per million. What remains is 0.970 exchanges per billion collisions. The factor $\Phi$ does not contain the assumed transition moments, so changing them cannot lift the suppression.

The exponential factor peaks at a kinetic energy $k_BTs_*^2$. The released energy is 0.11 of that energy, which measures the change of speed that premise 1 ignores. Detailed balance demands a ratio of 2.45 between forward and reverse rate coefficients, where the model gives one.

Finally, doubling the temperature to 600~K multiplies the model's rate coefficient by 33.4. The resonance law alone would have multiplied it by 0.707. For this defect, with no energy taken up by rotation, a $T^{-1/2}$ fit would have the wrong sign of slope.

With kind regards,

your colleague in theory